# The low-loss onset need not be the band gap: test program

```python
"""Retarded energy loss of a fast electron crossing a foil at normal incidence.

Result under test (Gaussian atomic units, foil thickness d = 2a in vacuum):
  d2P/(d2q domega) = Im G,  G = bulk term + face term (function loss_kernel).
The loss does not vanish where the dielectric function eps is real and positive:
it equals escaping light plus guided light, and tends to Cherenkov loss for
thick foils. A low-loss onset is therefore not in general the band gap.
Symbols: omega loss energy, q in-plane wavevector, v electron speed, c light
speed, k = omega/v, w = omega/c, alpha and alpha0 decay constants in foil and
vacuum. The model eps has a direct gap GAP and rough GaN-like parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
NM = 1e-9 / const.physical_constants["Bohr radius"][0]
C = 1 / const.fine_structure
GAP, EDGE_STRENGTH = 3.4, 4.0
OSC_ENERGY, OSC_STRENGTH = 9.0, 3.3
APERTURE = 2e-3


def edge_function(x):
    """Causal response of a three-dimensional direct edge, x = energy/gap."""
    lower_root = np.conj(np.sqrt(complex(1 - x)))
    return (2 - np.sqrt(1 + x) - lower_root) / x**2


def dielectric(energy):
    osc = OSC_STRENGTH / (1 - (energy / OSC_ENERGY)**2)
    return 1 + osc + EDGE_STRENGTH * edge_function(energy / GAP)


def electron(kv):
    gamma = 1 + kv * 1e3 / HARTREE / C**2
    return C * np.sqrt(1 - 1 / gamma**2), gamma


def gauss(n, lo, hi):
    x, weight = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, weight * (hi - lo) / 2


def vacuum_decay(q, w):
    """Root that decays or travels outward, also for q below the real axis."""
    return -1j * np.sqrt(w**2 - q**2 + 0j)


def loss_kernel(q, omega, eps, d, v, c=C):
    k, w, a = omega / v, omega / c, d / 2
    alpha, alpha0 = np.sqrt(q**2 - eps * w**2 + 0j), vacuum_decay(q, w)
    phi2, phi02 = q**2 + k**2 - eps * w**2, q**2 + k**2 - w**2
    s = q**2 + k**2 - (1 + eps) * w**2
    cos, sin, th = np.cos(k * a), np.sin(k * a), np.tanh(alpha * a)
    n_even = eps * alpha0 * w**2 * cos + s * k * sin
    n_odd = eps * alpha0 * w**2 * sin - s * k * cos
    bracket = (n_even**2 / (alpha * th + eps * alpha0)
               + n_odd**2 / (alpha / th + eps * alpha0)
               - eps * alpha0 * w**4)
    bulk = d * ((v / c)**2 - 1 / eps) / (np.pi**2 * v**2 * phi2)
    face = (2 * q**2 * (1 - eps)**2 * bracket
            / (np.pi**2 * omega**2 * eps * phi2**2 * phi02**2))
    return bulk + face


def collected_loss(energy, d_nm, kv, c=C, eps=None, nodes=160):
    """Loss probability per hartree inside the aperture, by a contour in q.

    The half ellipse passes below the guided-mode poles and stays above the
    vacuum-field pole at q = -i sqrt(k^2 - w^2).
    """
    eps = dielectric(energy) if eps is None else eps
    v, gamma = electron(kv)
    omega, d = energy / HARTREE, d_nm * NM
    k, w = omega / v, omega / c
    q_end = gamma * v * APERTURE
    q_turn = 1.5 * np.sqrt(abs(eps)) * w + k
    depth = 0.5 * np.sqrt(k**2 - w**2)
    t, weight = gauss(nodes, 0, np.pi)
    q = q_turn / 2 * (1 - np.cos(t)) - 1j * depth * np.sin(t)
    dq = (q_turn / 2 * np.sin(t) - 1j * depth * np.cos(t)) * weight
    low = np.sum(2 * np.pi * q * loss_kernel(q, omega, eps, d, v, c) * dq)
    u, weight = gauss(60, np.log(q_turn), np.log(q_end))
    q = np.exp(u)
    high = np.sum(2 * np.pi * q**2
                  * loss_kernel(q, omega, eps, d, v, c) * weight)
    return (low + high).imag


def escaping_loss(energy, d_nm, kv):
    """Part with q below w; in the gap this is light that leaves the foil."""
    v, _ = electron(kv)
    omega = energy / HARTREE
    w = omega / C
    t, weight = gauss(140, 0, np.pi / 2)
    q = w * np.sin(t)
    g = loss_kernel(q, omega, dielectric(energy), d_nm * NM, v).imag
    return np.sum(2 * np.pi * q * g * w * np.cos(t) * weight)


def real_axis_loss(energy, d_nm, kv):
    """Direct integral along real q, usable where the foil absorbs."""
    v, gamma = electron(kv)
    omega = energy / HARTREE
    w = omega / C
    u, weight = gauss(800, 0, np.arccosh(gamma * v * APERTURE / w))
    q = w * np.cosh(u)
    g = loss_kernel(q, omega, dielectric(energy), d_nm * NM, v).imag
    outer = np.sum(2 * np.pi * q * g * w * np.sinh(u) * weight)
    return escaping_loss(energy, d_nm, kv) + outer


def guided_modes(energy, d_nm, kv):
    """List of (q/w, loss per hartree) from mode roots and field overlaps."""
    v, _ = electron(kv)
    omega, a = energy / HARTREE, d_nm * NM / 2
    k, w, eps = omega / v, omega / C, dielectric(energy).real
    limit = np.sqrt(eps - 1) * w * a
    z, weight = gauss(80, 0, a)
    modes, m = [], 0
    while m * np.pi / 2 < limit:
        def mismatch(x):
            y = np.sqrt(max(limit**2 - x**2, 0.0))
            if m % 2 == 0:
                return x * np.sin(x) - eps * y * np.cos(x)
            return -x * np.cos(x) - eps * y * np.sin(x)
        x = brentq(mismatch, m * np.pi / 2,
                   min(limit, (m + 1) * np.pi / 2), xtol=1e-16, rtol=1e-15)
        kappa, decay = x / a, np.sqrt(limit**2 - x**2) / a
        ca, sa = np.cos(k * a), np.sin(k * a)
        if m % 2 == 0:
            field, wave, edge = np.cos(kappa * z), np.cos(k * z), np.cos(x)
            tail = (decay * ca - k * sa) / (decay**2 + k**2)
        else:
            field, wave, edge = np.sin(kappa * z), np.sin(k * z), np.sin(x)
            tail = (decay * sa + k * ca) / (decay**2 + k**2)
        overlap = 2 * np.sum(field * wave * weight) / eps + 2 * edge * tail
        norm = 2 * np.sum(field**2 * weight) / eps + edge**2 / decay
        q2 = w**2 + decay**2
        modes.append((np.sqrt(q2) / w, q2 * overlap**2 / (omega**2 * norm)))
        m += 1
    return modes


def direct_field_solution(q, omega, eps, d, v, n=44):
    """Chebyshev solution of the field equation: (work, absorbed + radiated)."""
    j = np.arange(n + 1)
    x = np.cos(np.pi * j / n)
    scale = np.where((j == 0) | (j == n), 2.0, 1.0) * (-1.0)**j
    diff = x[:, None] - x[None, :]
    D = np.outer(scale, 1 / scale) / (diff + np.eye(n + 1))
    D = (D - np.diag(D.sum(axis=1))) * 2 / d
    z = d * (x + 1) / 2
    moments = np.array([0 if i % 2 else 2 / (1 - i * i) for i in j])
    vander = np.polynomial.chebyshev.chebvander(x, n)
    weight = np.linalg.solve(vander.T, moments) * d / 2
    k, w = omega / v, omega / C
    alpha0 = complex(vacuum_decay(q, w))
    h0 = 4j * np.pi * q / (C * (q**2 + k**2 - w**2))
    wave = np.exp(1j * k * z)
    M = (D @ D - (q**2 - eps * w**2) * np.eye(n + 1)).astype(complex)
    rhs = -4j * np.pi * q / C * wave
    M[0] = D[0] / eps
    M[0, 0] += alpha0
    rhs[0] = (1j * k + alpha0) * h0 * wave[0]
    M[n] = D[n] / eps
    M[n, n] -= alpha0
    rhs[n] = (1j * k - alpha0) * h0
    H = np.linalg.solve(M, rhs)
    ez = (4j * np.pi * wave - q * C * H) / (omega * eps)
    ex = -1j * C * (D @ H) / (omega * eps)
    left, right = H[n] - h0, H[0] - h0 * wave[0]
    work = np.sum(weight * ez / wave) - q * C / omega * (
        left / (alpha0 - 1j * k) + right / wave[0] / (alpha0 + 1j * k))
    work = work.real / (4 * np.pi**3 * omega)
    absorbed = (np.imag(eps) / (16 * np.pi**4)
                * np.sum(weight * (abs(ex)**2 + abs(ez)**2)))
    kz = np.sqrt(max(w**2 - q**2, 0.0))
    radiated = (C**2 * kz / (16 * np.pi**4 * omega**2)
                * (abs(left)**2 + abs(right)**2))
    return work, absorbed + radiated


KV, D_MAIN, E_IN, E_REF = 200, 200, 3.0, 4.5
v, gamma = electron(KV)
beta = v / C
eps_in = dielectric(E_IN).real

# The model dielectric function obeys the Kramers-Kronig relation.
x0 = 2.0 / GAP
kk = 2 / np.pi * quad(lambda x: np.sqrt(x - 1) / (x * (x**2 - x0**2)),
                      1, np.inf)[0]
assert abs(kk - edge_function(x0).real) < 1e-6

# Closed kernel against the solved field and against the energy balance.
worst_field = worst_balance = 0.0
for energy, ratio in [(3.0, 0.5), (4.2, 0.6), (4.2, 1.8), (4.2, 8.0)]:
    omega, eps = energy / HARTREE, dielectric(energy)
    q = ratio * omega / C
    closed = loss_kernel(q, omega, eps, 60 * NM, v).imag
    work, sinks = direct_field_solution(q, omega, eps, 60 * NM, v)
    worst_field = max(worst_field, abs(work / closed - 1))
    worst_balance = max(worst_balance, abs(sinks / closed - 1))
assert worst_field < 1e-6 and worst_balance < 1e-6

# Contour integral against the integral along real q in an absorbing foil.
contour_error = abs(collected_loss(E_REF, D_MAIN, KV)
                    / real_axis_loss(E_REF, D_MAIN, KV) - 1)
assert contour_error < 1e-5

# In the gap the total equals escaping light plus the sum over guided modes.
worst_split = 0.0
for d_nm in (100, 200, 300):
    parts = escaping_loss(E_IN, d_nm, KV) + sum(
        p for _, p in guided_modes(E_IN, d_nm, KV))
    total = collected_loss(E_IN, d_nm, KV)
    worst_split = max(worst_split, abs(parts / total - 1))
assert worst_split < 1e-5

# Thick foil: slope with thickness is the Frank-Tamm rate.
frank_tamm = (1 - 1 / (eps_in * beta**2)) / C**2
slope = (collected_loss(E_IN, 8000, KV, nodes=1000)
         - collected_loss(E_IN, 4000, KV, nodes=1000)) / (4000 * NM)
assert abs(slope / frank_tamm - 1) < 0.01

# Very thin foil: guided loss law and quadratic escaping loss.
d_thin = 0.5
w_in = E_IN / HARTREE / C
thin_law = ((1 - 1 / eps_in)**3 * (1 - beta**2)**2 * w_in**2
            * (d_thin * NM)**3 / (2 * C**2))
thin_ratio = guided_modes(E_IN, d_thin, KV)[0][1] / thin_law
escape_ratio = (escaping_loss(E_IN, d_thin, KV)
                / escaping_loss(E_IN, d_thin / 2, KV))
assert abs(thin_ratio - 1) < 0.02 and abs(escape_ratio / 4 - 1) < 0.03

# Spectra and apparent onsets.
grid = np.round(np.arange(0.3, 4.5001, 0.01), 2)
thicknesses = (5, 20, 50, 100, 200, 400)


def spectrum(d_nm, kv=KV, c=C):
    return np.array([collected_loss(e, d_nm, kv, c) for e in grid]) / HARTREE


def apparent_onset(spec):
    return grid[np.argmax(spec >= 0.1 * spec[-1])]


def at(spec, energy):
    return spec[np.argmin(abs(grid - energy))]


spectra = {d_nm: spectrum(d_nm) for d_nm in thicknesses}
main = spectra[D_MAIN]
static = spectrum(D_MAIN, c=1e4 * C)
fill = {d_nm: at(s, E_IN) / s[-1] for d_nm, s in spectra.items()}
assert abs(at(static, E_IN)) < 1e-6 * static[-1]
assert abs(apparent_onset(static) - GAP) < 0.1
assert fill[5] < 0.1 and fill[D_MAIN] > 0.2
assert abs(apparent_onset(spectra[5]) - GAP) < 0.1
assert apparent_onset(main) < GAP - 0.5

volt_fill = {kv: collected_loss(E_IN, D_MAIN, kv)
             / collected_loss(E_REF, D_MAIN, kv) for kv in (200, 100, 60, 30)}
assert 0 < volt_fill[30] < volt_fill[200] / 2


def threshold_kv(eps):
    return (1 / np.sqrt(1 - 1 / eps) - 1) * C**2 * HARTREE / 1e3


print(f"model gap {GAP} eV; edge strength {EDGE_STRENGTH}")
print(f"oscillator {OSC_ENERGY} eV, strength {OSC_STRENGTH}")
print(f"beam {KV} kV, v/c = {beta:.4f}, aperture {APERTURE*1e3:.1f} mrad")
print(f"main thickness {D_MAIN} nm = {D_MAIN*10} angstrom")
print(f"eps at {E_IN} eV = {eps_in:.3f}; eps*beta^2 = {eps_in*beta**2:.3f}")
e_ref = dielectric(E_REF)
print(f"eps at {E_REF} eV = {e_ref.real:.3f} + {e_ref.imag:.3f} i")
print(f"Cherenkov threshold at {E_IN} eV: {threshold_kv(eps_in):.1f} kV")
print(f"threshold for eps = 12 (rough, silicon): {threshold_kv(12):.1f} kV")
print(f"Frank-Tamm at {E_IN} eV: {frank_tamm*NM/HARTREE:.3e} /(eV nm)")
print(f"thick-foil slope / Frank-Tamm = {slope/frank_tamm:.4f}")
print(f"thin guided loss / cubic law (0.5 nm) = {thin_ratio:.4f}")
print(f"escaping loss, 0.5 nm / 0.25 nm = {escape_ratio:.3f}")
print(f"largest error: field {worst_field:.0e}, balance {worst_balance:.0e}")
print(f"error: contour {contour_error:.0e}, light split {worst_split:.0e}")
print("d nm | onset eV | P(3.0)/P(4.5) | P(3.0)/(d*Frank-Tamm)")
for d_nm, s in spectra.items():
    rate = at(s, E_IN) * HARTREE / (d_nm * NM * frank_tamm)
    print(f"{d_nm:4d} | {apparent_onset(s):.2f} | {fill[d_nm]:.4f} | {rate:.4f}")
print(f"onset without retardation, 200 nm: {apparent_onset(static):.2f} eV")
print("200 nm: E eV | retarded 1e-3/eV | unretarded 1e-3/eV")
for e in (1.0, 1.5, 2.0, 2.5, 3.0, 3.3, 3.6, 4.0, 4.5):
    print(f"{e:.1f} | {at(main, e)*1e3:.4f} | {abs(at(static, e))*1e3:.4f}")
total = collected_loss(E_IN, D_MAIN, KV)
print(f"escaping share at 3.0 eV: {escaping_loss(E_IN, D_MAIN, KV)/total:.4f}")
for i, (q_ratio, p) in enumerate(guided_modes(E_IN, D_MAIN, KV)):
    theta = q_ratio * w_in / (gamma * v) * 1e6
    print(f"mode TM{i}: qc/omega {q_ratio:.3f}, {theta:.2f} microrad, "
          f"share {p/total:.4f}")
print("200 nm: beam kV | P(3.0)/P(4.5)")
for kv, value in volt_fill.items():
    print(f"{kv} | {value:.4f}")

# Sensitivity to eps and rough sizes of neglected effects for the main foil.
shifted = collected_loss(E_IN, D_MAIN, KV, eps=1.03 * eps_in) / total - 1
print(f"eps +3% (all directions): gap loss changes {shifted*100:.1f} %")
strong = collected_loss(E_REF, D_MAIN, KV, eps=e_ref + 1j * e_ref.imag)
print(f"Im eps doubled at 4.5 eV: P(3.0)/P(4.5) = {total/strong:.4f}")
part = main[(grid >= 0.5 - 1e-9) & (grid <= 2.5 + 1e-9)]
double = 0.5 * np.sum(part * part[::-1]) * 0.01 / at(main, E_IN)
print(f"double / single loss at 3.0 eV: {double:.1e}")
width = 0.1
tail = width / (2 * np.pi) / (E_IN**2 + width**2 / 4)
print(f"Lorentzian zero-loss tail (0.1 eV wide) / loss at 3.0 eV: "
      f"{tail/at(main, E_IN):.2f}")
kt = const.k * 300 / const.e
print(f"thermal energy at 300 K: {kt:.4f} eV")
recoil = eps_in * w_in**2 / (2 * gamma) * HARTREE
print(f"recoil energy at largest guided q: {recoil:.1e} eV")
print("all tests passed")
```

It prints:

```
model gap 3.4 eV; edge strength 4.0
oscillator 9.0 eV, strength 3.3
beam 200 kV, v/c = 0.6953, aperture 2.0 mrad
main thickness 200 nm = 2000 angstrom
eps at 3.0 eV = 6.177; eps*beta^2 = 2.986
eps at 4.5 eV = 6.486 + 1.299 i
Cherenkov threshold at 3.0 eV: 47.2 kV
threshold for eps = 12 (rough, silicon): 22.7 kV
Frank-Tamm at 3.0 eV: 2.460e-05 /(eV nm)
thick-foil slope / Frank-Tamm = 0.9999
thin guided loss / cubic law (0.5 nm) = 1.0000
escaping loss, 0.5 nm / 0.25 nm = 3.999
largest error: field 3e-13, balance 2e-13
error: contour 7e-15, light split 4e-15
d nm | onset eV | P(3.0)/P(4.5) | P(3.0)/(d*Frank-Tamm)
   5 | 3.41 | 0.0538 | 0.1105
  20 | 1.16 | 0.2756 | 0.3397
  50 | 0.38 | 0.3954 | 0.3802
 100 | 0.30 | 0.3679 | 0.4503
 200 | 0.30 | 0.7090 | 0.9324
 400 | 0.30 | 0.8252 | 1.0353
onset without retardation, 200 nm: 3.41 eV
200 nm: E eV | retarded 1e-3/eV | unretarded 1e-3/eV
1.0 | 1.2990 | 0.0000
1.5 | 1.4920 | 0.0000
2.0 | 2.4922 | 0.0000
2.5 | 3.4097 | 0.0000
3.0 | 4.5871 | 0.0000
3.3 | 5.3745 | 0.0000
3.6 | 6.4552 | 1.0096
4.0 | 6.5223 | 1.4826
4.5 | 6.4698 | 1.5934
escaping share at 3.0 eV: 0.3180
mode TM0: qc/omega 2.283, 13.85 microrad, share 0.1912
mode TM1: qc/omega 1.595, 9.68 microrad, share 0.3764
mode TM2: qc/omega 1.007, 6.11 microrad, share 0.1145
200 nm: beam kV | P(3.0)/P(4.5)
200 | 0.7090
100 | 0.2934
60 | 0.0850
30 | 0.0397
eps +3% (all directions): gap loss changes 5.1 %
Im eps doubled at 4.5 eV: P(3.0)/P(4.5) = 0.6144
double / single loss at 3.0 eV: 7.6e-04
Lorentzian zero-loss tail (0.1 eV wide) / loss at 3.0 eV: 0.39
thermal energy at 300 K: 0.0259 eV
recoil energy at largest guided q: 3.9e-05 eV
all tests passed
```
